**Midgap decay constants: two coupled bands against one parabolic band**

For gap Eg and edge mass m, the linear-coupling two-band model gives the midgap amplitude decay constant κ2 = √(mEg/2)/ħ, while one parabolic band gives κ1 = √(mEg)/ħ, larger by a factor of √2. The program asserts the edge masses from finite differences of diagonalized bands, κ2 and the band weights from the spatial first-order equation, and κ1 from a discretized boundary-value problem, for three pairs of gap and mass. It also asserts the midgap equations with additional k² terms, using complex-wavevector eigenvalues, and the rule for wavevectors parallel to the interface. A finite chain with alternating bonds tests a lattice version, whose κ differs from κ2 by −0.28 % for a period of 0.59 nm. For Eg = 0.75 eV and m = 0.040 m0 the output shows κ2 = 0.4437 nm⁻¹, κ1 = 0.6275 nm⁻¹ and a ratio of 1.4142. The ratio falls when equal edge masses come partly from remote bands, when the hole mass is larger than the electron mass, or when parallel wavevectors are averaged at finite depth.

## Check in Python

```python
# Result under test: at midgap, a linear-coupling two-band model with edge
# masses +m and -m has amplitude decay constant sqrt(m*Eg/2)/hbar, while one
# parabolic band of mass m gives sqrt(m*Eg)/hbar, larger by a factor of sqrt(2).
# Symbols: Eg gap (eV), m edge mass (units of m0), E energy from midgap (eV),
# depth = Eg/2 - E, hv = hbar*v interband coupling (eV nm), kappa in 1/nm.
# Energies are in eV and lengths in nm throughout.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ID = np.eye(2, dtype=complex)


def coupling(gap, mass):
    """hbar*v that yields the wanted edge mass."""
    return np.sqrt(HBAR2_M0 * gap / (2 * mass))


def kappa_two(gap, mass, depth):
    return np.sqrt(2 * mass * depth / HBAR2_M0 * (1 - depth / gap))


def kappa_one(mass, depth):
    return np.sqrt(2 * mass * depth / HBAR2_M0)


def edge_masses(gap, hv, quadratic):
    """Both edge masses by finite differences of diagonalized bands."""
    dk = 0.005
    def bands(k):
        return np.linalg.eigvalsh(gap/2*SZ + hv*k*SX + quadratic*k**2)
    curvature = (bands(dk) - 2*bands(0.0) + bands(-dk)) / dk**2
    return HBAR2_M0 / curvature[1], -HBAR2_M0 / curvature[0]


def spatial_decay(gap, hv, energy, q=0.0):
    """Decaying solution of the first-order equation in space."""
    generator = 1j/hv * SX @ (energy*ID - gap/2*SZ - hv*q*SY)
    rates, vectors = np.linalg.eig(generator)
    i = np.argmin(rates.real)
    return -rates[i].real, np.abs(vectors[:, i])**2


def barrier_decay(mass, depth):
    """One-band decay from a discretized boundary-value problem."""
    h, n = 0.01, 4000
    hop = HBAR2_M0 / (2 * mass * h**2)
    matrix = np.full((3, n), -hop)
    matrix[1] = 2*hop + depth
    source = np.zeros(n)
    source[0] = hop                     # amplitude 1 at the interface
    psi = solve_banded((1, 1), matrix, source)
    return np.log(psi[99] / psi[299]) / (200*h)


def complex_k_decay(gap, hv, quadratic):
    """Slowest purely evanescent midgap root, k^2 terms included."""
    inverse = np.linalg.inv(quadratic)
    companion = np.block([[np.zeros((2, 2)), ID],
                          [-inverse @ (gap/2*SZ), -inverse @ (hv*SX)]])
    k = np.linalg.eigvals(companion)
    good = (np.abs(k.real) < 1e-7) & (k.imag > 1e-7)
    return np.min(k[good].imag)


# Tests of edge masses, decay constants and their ratio
for gap, mass in [(0.75, 0.04), (0.4, 0.025), (1.4, 0.07)]:
    hv = coupling(gap, mass)
    masses = edge_masses(gap, hv, 0*ID)
    assert np.allclose(masses, mass, rtol=2e-4)
    for fraction in (0.1, 0.3, 0.5, 0.8):
        depth = fraction * gap
        energy = gap/2 - depth
        k2, weights = spatial_decay(gap, hv, energy)
        k1 = barrier_decay(mass, depth)
        assert np.isclose(k2, kappa_two(gap, mass, depth), rtol=1e-9)
        assert np.isclose(k1, kappa_one(mass, depth), rtol=2e-5)
        assert np.isclose(k1/k2, 1/np.sqrt(1-fraction), rtol=2e-5)
        assert np.isclose(weights[0]/weights[1],
                          (gap/2+energy)/(gap/2-energy), rtol=1e-8)
    k2_mid = spatial_decay(gap, hv, 0.0)[0]
    assert np.isclose(barrier_decay(mass, gap/2)/k2_mid,
                      np.sqrt(2), rtol=2e-5)

# Worked example: rough typical values of an InGaAs-type layer
gap, mass, hole_mass = 0.75, 0.04, 0.05
eps_r, donors_cm3, temperature = 14.0, 1e17, 300.0
film, lattice, gap_slope, cooling = 5.0, 0.59, -0.3e-3, 100.0
hv = coupling(gap, mass)
k2, weights = spatial_decay(gap, hv, 0.0)
k1 = barrier_decay(mass, gap/2)

# Equal masses with part of 1/m from opposite diagonal k^2 terms
remote_ratios = []
for beta in (0.2, 0.5, 0.8):
    hv_beta = hv * np.sqrt(1-beta)
    quadratic = beta*HBAR2_M0/(2*mass)*SZ
    assert np.allclose(edge_masses(gap, hv_beta, quadratic),
                       mass, rtol=2e-4)
    found = complex_k_decay(gap, hv_beta, quadratic)
    x = np.min(np.roots([beta**2, -2, 1]).real)
    assert np.isclose((found/kappa_one(mass, gap/2))**2, x, rtol=1e-8)
    remote_ratios.append((beta, k1/found))
assert np.all(np.diff([r for _, r in remote_ratios]) < 0)
nearly_one = complex_k_decay(gap, hv*np.sqrt(1e-6),
                             (1-1e-6)*HBAR2_M0/(2*mass)*SZ)
assert abs(k1/nearly_one - 1) < 2e-3   # root approaches 1 as sqrt(1-beta)


def common_term(beta):
    """Common k^2 term supplying the fraction beta of 1/mc."""
    quadratic = beta*HBAR2_M0/(2*mass)*ID
    hv_beta = hv*np.sqrt(1-beta)
    found = complex_k_decay(gap, hv_beta, quadratic)
    x = (found/kappa_one(mass, gap/2))**2
    assert np.isclose(beta**2*x**2 + 2*(1-beta)*x, 1, rtol=1e-8)
    return found, edge_masses(gap, hv_beta, quadratic)


k_hole, masses_hole = common_term((1 - mass/hole_mass)/2)
assert np.allclose(masses_hole, (mass, hole_mass), rtol=2e-4)
k_free, masses_free = common_term(mass)
assert np.isclose(masses_free[0], mass, rtol=2e-4)

# In-plane wavevectors: local amplitude decay rate at the film depth
for q in (0.1, 0.5, 1.0):
    assert np.isclose(spatial_decay(gap, hv, 0.0, q)[0],
                      np.hypot(k2, q), rtol=1e-9)


def averaged_decay(kappa, x):
    def weight(q):
        return q*np.exp(-2*x*(np.hypot(kappa, q)-kappa))
    top = quad(lambda q: np.hypot(kappa, q)*weight(q), 0, 8)[0]
    return top / quad(weight, 0, 8)[0]


avg2, avg1 = averaged_decay(k2, film), averaged_decay(k1, film)
step = 1e-3
def log_density(x):
    total = quad(lambda q: q*np.exp(-2*x*np.hypot(k2, q)), 0, 8,
                 epsabs=0, epsrel=1e-10)[0]
    return np.log(total)
slope = (log_density(film+step)-log_density(film-step))/(2*step)
assert np.isclose(-slope/2, avg2, rtol=1e-5)

# Lattice version: response of a finite chain with alternating bonds
weak = (-gap/2 + np.sqrt(gap**2/4 + 4*(hv/lattice)**2))/2
strong = weak + gap/2
bonds = np.array([strong if i % 2 == 0 else weak for i in range(119)])
chain = np.diag(bonds, 1) + np.diag(bonds, -1)
end_source = np.zeros(120)
end_source[0] = 1
response = np.linalg.solve(-chain, end_source)
k_chain = np.log(abs(response[1]/response[41]))/(20*lattice)
assert np.isclose(k_chain, 2/lattice*np.arcsinh(k2*lattice/2), rtol=1e-8)
dq = 0.005
def chain_band(q):
    return abs(strong - weak*np.exp(1j*q*lattice))
chain_curv = (chain_band(dq)-2*chain_band(0)+chain_band(-dq))/dq**2
assert np.isclose(HBAR2_M0/chain_curv, mass, rtol=2e-4)

# Depletion field, level shift over the two-band decay length, and degeneracy
density = donors_cm3*1e6
permittivity = eps_r*const.epsilon_0
field = np.sqrt(2*const.e*density*(gap/2)/permittivity)   # V/m
width = 2*(gap/2)/field*1e9                               # nm
shift = field*1e-9/k2                                     # eV
k2_shift = spatial_decay(gap, hv, shift)[0]
k1_shift = barrier_decay(mass, gap/2-shift)
kt = const.k*temperature/const.e
fermi = HBAR2_M0*(3*np.pi**2*density*1e-27)**(2/3)/(2*mass)
cold_gap = gap - gap_slope*cooling
k_cold = spatial_decay(cold_gap, hv, 0.0)[0]


def percent(new, old):
    return 100*(new/old-1)


print(f"Gap: {gap:.2f} eV")
print(f"Edge mass: {mass:.3f} m0")
print(f"hbar^2/m0: {HBAR2_M0:.5f} eV nm^2")
print(f"Coupling hbar*v: {hv:.4f} eV nm")
print(f"Two-band midgap kappa: {k2:.4f} 1/nm")
print(f"One-band midgap kappa: {k1:.4f} 1/nm")
print(f"Ratio one-band/two-band: {k1/k2:.4f}")
print(f"Two-band amplitude decay length: {1/k2:.3f} nm")
print(f"One-band amplitude decay length: {1/k1:.3f} nm")
print(f"Two-band density decay length: {1/(2*k2):.3f} nm")
print(f"One-band density decay length: {1/(2*k1):.3f} nm")
print(f"Midgap conduction weight: {weights[0]/weights.sum():.3f}")
print(f"Film thickness and probe depth: {film:.1f} nm")
print(f"Two-band exp(-2 kappa d): {np.exp(-2*k2*film):.3e}")
print(f"One-band exp(-2 kappa d): {np.exp(-2*k1*film):.3e}")
print(f"Two-/one-band factor: {np.exp(2*(k1-k2)*film):.2f}")
print("Depth/Eg, two-band, one-band kappa (1/nm), ratio:")
for fraction in (0.1, 0.3, 0.5, 0.8):
    a = spatial_decay(gap, hv, gap/2-fraction*gap)[0]
    b = barrier_decay(mass, fraction*gap)
    print(f"  {fraction:.1f}  {a:.4f}  {b:.4f}  {b/a:.4f}")
print("Equal masses, remote fraction beta of 1/m, midgap ratio:")
for beta, ratio in remote_ratios:
    print(f"  {beta:.1f}  {ratio:.4f}")
print(f"Rough light-hole mass: {hole_mass:.3f} m0")
print(f"Kappa with that hole mass from a common quadratic term: {k_hole:.4f} 1/nm")
print(f"  change {percent(k_hole, k2):.2f} %, ratio {k1/k_hole:.4f}")
print(f"Free-electron term, change: {percent(k_free, k2):.2f} %")
print(f"  hole mass it implies: {masses_free[1]:.4f} m0")
print(f"In-plane average, two-band: {avg2:.4f} 1/nm")
print(f"In-plane average, one-band: {avg1:.4f} 1/nm")
print(f"  two-band change {percent(avg2, k2):.1f} %")
print(f"  ratio of averages {avg1/avg2:.4f}")
print(f"Lattice period: {lattice:.2f} nm")
print(f"Lattice change of kappa: {percent(k_chain, k2):.2f} %")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Donor density: {donors_cm3:.1e} cm^-3")
print(f"Depletion field at contact: {field*1e-8:.4f} MV/cm")
print(f"Depletion width: {width:.1f} nm")
print(f"Level shift over the two-band decay length: {shift:.4f} eV")
print(f"  two-band local change {percent(k2_shift, k2):.2f} %")
print(f"  one-band local change {percent(k1_shift, k1):.2f} %")
print(f"Temperature: {temperature:.0f} K, kT: {kt:.4f} eV")
print(f"Zero-temperature Fermi energy: {fermi:.4f} eV")
print(f"Rough gap slope: {gap_slope*1e3:.2f} meV/K")
print(f"Cooling by {cooling:.0f} K, gap: {cold_gap:.3f} eV")
print(f"  kappa change at fixed v: {percent(k_cold, k2):.2f} %")
print("checks complete")
```

Running it gives:

```
Gap: 0.75 eV
Edge mass: 0.040 m0
hbar^2/m0: 0.07620 eV nm^2
Coupling hbar*v: 0.8452 eV nm
Two-band midgap kappa: 0.4437 1/nm
One-band midgap kappa: 0.6275 1/nm
Ratio one-band/two-band: 1.4142
Two-band amplitude decay length: 2.254 nm
One-band amplitude decay length: 1.594 nm
Two-band density decay length: 1.127 nm
One-band density decay length: 0.797 nm
Midgap conduction weight: 0.500
Film thickness and probe depth: 5.0 nm
Two-band exp(-2 kappa d): 1.183e-02
One-band exp(-2 kappa d): 1.884e-03
Two-/one-band factor: 6.28
Depth/Eg, two-band, one-band kappa (1/nm), ratio:
  0.1  0.2662  0.2806  1.0541
  0.3  0.4066  0.4860  1.1952
  0.5  0.4437  0.6275  1.4142
  0.8  0.3549  0.7937  2.2361
Equal masses, remote fraction beta of 1/m, midgap ratio:
  0.2  1.4070
  0.5  1.3660
  0.8  1.2649
Rough light-hole mass: 0.050 m0
Kappa with that hole mass from a common quadratic term: 0.4670 1/nm
  change 5.25 %, ratio 1.3437
Free-electron term, change: 2.04 %
  hole mass it implies: 0.0435 m0
In-plane average, two-band: 0.5621 1/nm
In-plane average, one-band: 0.7412 1/nm
  two-band change 26.7 %
  ratio of averages 1.3187
Lattice period: 0.59 nm
Lattice change of kappa: -0.28 %
Relative permittivity: 14
Donor density: 1.0e+17 cm^-3
Depletion field at contact: 0.0985 MV/cm
Depletion width: 76.2 nm
Level shift over the two-band decay length: 0.0222 eV
  two-band local change -0.18 %
  one-band local change -3.00 %
Temperature: 300 K, kT: 0.0259 eV
Zero-temperature Fermi energy: 0.0196 eV
Rough gap slope: -0.30 meV/K
Cooling by 100 K, gap: 0.780 eV
  kappa change at fixed v: 4.00 %
checks complete
```
